\section*{Heavy–light hole mixing and optical anisotropy in (001) quantum wells}

\section{Definitions and conventions}

A zinc-blende well is grown along $z\parallel[001]$. The in-plane wave vector is zero, the interfaces are flat, and an alloy is treated as a virtual crystal, so that every atomic plane is uniform. The two barriers are of the same material and thick. Energies are electron energies: the highest hole subband, HH1, is the highest valence level. The optical line considered runs from HH1 to the lowest conduction subband E1. With $I(\mathbf e)$ its strength for linear polarisation $\mathbf e$, summed over spin,
\begin{equation}
\rho=\frac{I_{[110]}-I_{[1\bar10]}}{I_{[110]}+I_{[1\bar10]}} .
\end{equation}
The $p$ orbitals along the two directions are
\begin{equation}
|X'\rangle=\frac{|x\rangle+|y\rangle}{\sqrt2},\qquad
|Y'\rangle=\frac{|x\rangle-|y\rangle}{\sqrt2}.
\end{equation}
The letter C denotes the virtual (In,Ga) cation of InGaAs. It is counted as a species different from In, so InGaAs and InP are said to have no common atom although both contain indium.

\section{Why an interface distinguishes the two directions}

An anion has two bonds to the cation plane above it, with direction signs $(1,1,1)$ and $(-1,-1,1)$, and two to the plane below, with $(1,-1,-1)$ and $(-1,1,-1)$. Take an $sp^3$ model with nearest-neighbour hopping. A bond with signs $(s_x,s_y,s_z)$ contributes $V_{xx}/4$ between like $p$ orbitals and $s_xs_yV_{xy}/4$ between $p_x$ and $p_y$. Its coupling of $p_x$ to $s$ is proportional to $s_x$, and that of $p_x$ to $p_z$ is proportional to $s_xs_z$. These last two cancel in the sum over the two bonds, as do their counterparts for $p_y$. What remains is
\begin{equation}
t_{xx}=t_{yy}=\frac{V_{xx}}2,\qquad t_{xy}=\pm\frac{V_{xy}}2 ,
\end{equation}
with the upper sign for bonds going up from the anion and the lower sign for bonds going down. Since $\langle X'|t|X'\rangle=t_{xx}+t_{xy}$, $\langle Y'|t|Y'\rangle=t_{xx}-t_{xy}$ and $\langle X'|t|Y'\rangle=(t_{xx}-t_{yy})/2=0$, the two orbitals form separate chains before spin--orbit coupling is included. Their hoppings are
\begin{equation}
\begin{aligned}
X':&\quad \tfrac12(V_{xx}+V_{xy})\ \text{up},\quad \tfrac12(V_{xx}-V_{xy})\ \text{down},\\
Y':&\quad \tfrac12(V_{xx}-V_{xy})\ \text{up},\quad \tfrac12(V_{xx}+V_{xy})\ \text{down}.
\end{aligned}
\end{equation}
In the example below the two values are $3.40$ and $-1.40$ eV. A bond that is strong for one orbital is weak for the other. In a bulk crystal both chains contain the same bonds and have the same energies. At an interface one particular bond is singled out, and it is strong for just one of the two orbitals.

Now compare the plane sequences, read upwards:
\begin{align}
\text{GaAs/AlAs:}&\quad \text{Al As Ga As}\cdots\text{As Ga As Al},\\
\text{InGaAs/InP:}&\quad \text{In P C As}\cdots\text{C As In P}.
\end{align}
In the first, the interface bonds are Al--As below and As--Al above. They are chemically equal, but one is strong for $Y'$ and the other for $X'$. In the second they are P--C and As--In. Both have the anion below the cation, so both are strong for $X'$, and they are chemically different. Nothing forces their effects to cancel.

\section{The symmetry argument}

Let $S$ be the rotation by $90^\circ$ about $z$ followed by $z\to-z$, centred on an atom and acting on spin as well. It maps the zinc-blende lattice onto itself and reverses the sequence of planes. If that sequence is a palindrome, $S$ commutes with the Hamiltonian, and hence with the projectors $P_c$ and $P_v$ on the Kramers doublets E1 and HH1, assumed separate from other levels. With $\mathbf v$ the velocity operator and $\mathbf e$ real,
\begin{equation}
I(\mathbf e)\propto\operatorname{Tr}\left[P_c(\mathbf e\cdot\mathbf v)P_v(\mathbf e\cdot\mathbf v)\right].
\end{equation}
Insert $S^{-1}S$ between the factors and use the cyclic property of the trace. The projectors are unchanged, while $\mathbf e\cdot\mathbf v$ becomes $(R\mathbf e)\cdot\mathbf v$, where $R$ is the in-plane rotation. Therefore $I(R\mathbf e)=I(\mathbf e)$. As $R$ takes $[110]$ into $[1\bar10]$ up to a sign, which does not affect $I$,
\begin{equation}
I_{[110]}=I_{[1\bar10]},\qquad \rho=0 .
\end{equation}
No expansion in the mixing has been made, so the result holds to all orders in it. For a sequence that is not a palindrome, the same steps show that reversing the growth order changes $\rho$ into $-\rho$.

What guarantees $\rho=0$ is thus the palindrome, not the common atom. Without a palindrome $\rho$ can still vanish by accident: in the InGaAs/InP model below, strengthening the C--P bond alone by about 2\% takes it through zero. An InGaAs layer that begins and ends with an As plane between In planes has two In--As interfaces and no atom common to well and barrier, yet $\rho=0$. Conversely, a common-atom well acquires anisotropy if an electric field or unequal interfaces remove $S$.

\section{The solvable model}

Symmetry does not say where the mixing goes when $\rho=0$, nor how large $\rho$ is otherwise. For that, let an interface at $z_i$ split the two orbitals by $d_i\,\delta(z-z_i)$, where $d_i$ is an energy times a length. Its orbital part is
\begin{equation}
\frac{d_i}{2}\left(|X'\rangle\langle X'|-|Y'\rangle\langle Y'|\right)
=\frac{d_i}{2}\left(|x\rangle\langle y|+|y\rangle\langle x|\right).
\end{equation}
This operator also connects the heavy hole to the split-off states, with an element $\sqrt2$ times larger. The model leaves those states out, so its numbers are illustrative unless the split-off energy is large against the heavy--light distance. The heavy- and light-hole Bloch states connected by the operator are
\begin{align}
|\tfrac32\rangle&=-\frac{1}{\sqrt2}\,|x+iy\rangle{\uparrow},\\
|{-\tfrac12}\rangle&=\frac1{\sqrt6}\left(|x-iy\rangle{\uparrow}+2|z\rangle{\downarrow}\right),
\end{align}
where $|x\pm iy\rangle=|x\rangle\pm i|y\rangle$. The operator turns $|x-iy\rangle$ into $(d_i/2)(|y\rangle-i|x\rangle)$. The bra of $|\tfrac32\rangle$ is $-(\langle x|-i\langle y|)/\sqrt2$, so
\begin{equation}
\langle\tfrac32|\cdots|{-\tfrac12}\rangle
=-\frac{1}{\sqrt{12}}\,\frac{d_i}{2}\,(-i-i)=iW_i,\qquad
W_i=\frac{d_i}{2\sqrt3}.
\end{equation}

Let $F_h$ be the envelope of HH1 and $F_n$ those of the light-hole subbands, all real and normalised, with energies $E_h$ and $E_n$. The element that takes HH1 into light-hole subband $n$ is the conjugate one, $-iM_n$, with
\begin{equation}
M_n=\sum_iW_iF_h(z_i)F_n(z_i).
\label{eq:M}
\end{equation}
To first order in the mixing the hole state is
\begin{equation}
F_h|\tfrac32\rangle-i\sum_n\frac{M_n}{E_h-E_n}F_n|{-\tfrac12}\rangle .
\end{equation}
In-plane light connects an $s{\uparrow}$ electron with the $x{\uparrow}$ and $y{\uparrow}$ parts. Write $O_h$ and $O_n$ for the overlaps of $F_h$ and $F_n$ with the electron envelope, and $\beta=\sum_nM_nO_n/(E_h-E_n)$. The amplitudes for polarisation along $x$ and $y$ are then
\begin{equation}
a_x=-\frac{O_h}{\sqrt2}-\frac{i\beta}{\sqrt6},\qquad
a_y=-\frac{iO_h}{\sqrt2}-\frac{\beta}{\sqrt6}.
\end{equation}
Their combinations along the two diagonals are
\begin{align}
\frac{a_x+a_y}{\sqrt2}&=-\frac{1+i}{2}\left(O_h+\frac{\beta}{\sqrt3}\right),\\
\frac{a_x-a_y}{\sqrt2}&=-\frac{1-i}{2}\left(O_h-\frac{\beta}{\sqrt3}\right).
\end{align}
The strengths are therefore proportional to $(1+x)^2$ and $(1-x)^2$, where
\begin{equation}
x=\frac{1}{\sqrt3\,O_h}\sum_n\frac{M_nO_n}{E_h-E_n},\qquad
\rho=\frac{4x}{2+2x^2}=\frac{2x}{1+x^2}.
\label{eq:rho}
\end{equation}
The other Kramers partner gives the same strengths by time reversal. A positive $W$ raises $X'$. If both $W_i$ are positive and LH1 dominates the sum, the top hole level leans towards $X'$, and $\rho>0$.

\subsection{Opposite interfaces}

In the palindromic well $W_R=-W_L$, because the same bond is strong for different orbitals at the two ends. $F_h$ is even about the centre, so (\ref{eq:M}) becomes
\begin{equation}
M_n=W_LF_h(z_L)\left[F_n(z_L)-F_n(z_R)\right].
\end{equation}
For even light-hole subbands, LH1 among them, this vanishes. For odd ones it is $2W_LF_h(z_L)F_n(z_L)$, which in general does not. But the electron envelope is even, so $O_n=0$ for odd $n$. Each term of $x$ contains a zero factor: where there is mixing there is no overlap, and where there is overlap there is no mixing.

\subsection{Unequal interfaces}

If $W_L+W_R\ne0$, the even subbands enter with $M_n=(W_L+W_R)F_h(z_L)F_n(z_L)$, and the HH1--LH1 channel opens. In a rough estimate, keep LH1 alone and give it the same envelope as HH1. The splitting of the spinless chains is then $D=\sum_id_iF_h^2(z_i)$ to first order, so $M=D/(2\sqrt3)$ and
\begin{equation}
\rho\approx\frac{2M}{\sqrt3\,(E_h-E_l)}=\frac{D}{3(E_h-E_l)} .
\label{eq:est}
\end{equation}

The dependence on well width $L$ follows for a deep well. The slope of a ground-state envelope at the edge scales as $L^{-1/2}\times L^{-1}$. Its edge value is this slope times a penetration length that hardly depends on $L$. Hence $F_hF_l\propto L^{-3}$ at the edge, while $E_h-E_l\propto L^{-2}$, and $\rho\propto1/L$. First order fails when $M$ is no longer small against $E_h-E_l$.

\subsection{Numbers for the envelope model}

Take masses of 0.443 (heavy), 0.0747 (light) and 0.0634 (electron) in units of the free-electron mass, barriers of 0.35 eV for holes and 0.25 eV for electrons, and a width of 2.96 nm. HH1 and LH1 lie 53.7 and 159.9 meV below the valence edge of the well, so they are 106.2 meV apart.

For $W=\pm0.020$ eV nm at the two interfaces, diagonalising the coupled heavy- and light-hole equations gives a light-hole weight of 0.014\% in HH1, while $\rho$ vanishes to rounding error. For $W_L=0.020$ and $W_R=-0.010$ eV nm, the HH1--LH1 element is 1.055 meV. With equal overlaps (\ref{eq:rho}) would give
\begin{equation}
\rho\approx\frac{2\times1.055}{\sqrt3\times106.2}=1.15\% .
\end{equation}
The full formula gives 1.29\%, and diagonalisation 1.30\%. LH1 supplies 99.9\% of $x$, so the difference from 1.15\% is the overlap ratio $O_l/O_h$, 1.12 to 1.13: the light-hole envelope resembles the electron envelope more closely than the heavy-hole one does. The omission of the split-off states is not small here. With a uniform split-off energy of 0.39 eV, less than four times the heavy--light distance, including them at the same band-edge masses raises the first-order $\rho$ from 1.3 to about 2.3\%.

\section{An atomistic example}

The envelope model takes $W_i$ as given. An $sp^3$ tight-binding model with spin--orbit coupling produces the interface effect from the bonds themselves. Its round parameters lie in the regime of InGaAs/InP: gaps of 0.75 and 1.35 eV and a valence offset of 0.35 eV. All bulk bonds have the same hoppings, and the materials differ in their atomic levels. The well has 10 monolayers (2.93 nm) and the barriers 40.

First consider the symmetric partner, a GaAs/AlAs-like well of 10 monolayers. On the anions of HH1, the weight of the opposite circular orbital $x-iy$, which belongs to light and split-off holes, is 1.9\% of that of $x+iy$. The $p_z$ weight of HH1 is only 0.09\%, so this is nearly pure $x-iy$, mostly split-off in character, and is not the light-hole weight of the envelope model. This admixture is odd about the centre, and $\rho$ is zero to rounding error. Strengthening the left interface bond alone by 1\% changes $\rho$ by $+0.448\%$; doing the same on the right changes it by $-0.448\%$. (Here and below, $\rho$ and its changes are in percent of full polarisation.) The chain splitting $E_{X'}-E_{Y'}$ moves by $+0.436$ and $-0.436$ meV. Each interface acts on the polarisation, and the two actions cancel. Light-hole subbands within 0.3 eV below HH1 carry 81\% of this response. Most of the rest comes from deeper valence states.

For the unlike interfaces of InGaAs/InP, three choices of the interface hoppings give:
\begin{center}
\begin{tabular}{lcc}
Interface hopping & $E_{X'}-E_{Y'}$ (meV) & $\rho$ (\%)\\
as in bulk & 1.3 & 0.8\\
C--P $+6\%$, In--As $-6\%$ & 11.9 & 9.7\\
In--As $-6\%$ alone & 15.0 & 11.5
\end{tabular}
\end{center}
With these atomic levels, lack of a common atom by itself leaves a small anisotropy. The bulk band edges do not fix its size or sign. Moving the In $p$ level by $-0.25$ or $+0.25$ eV, with the P level refitted to keep the InP edges, changes the first $\rho$ in the table to about $-1.3$ or $+3.5\%$, and the last to about 8 or 16\%. Most of the larger values comes from the altered In--As bond. Strengthening C--P as well lowers the splitting by 3.1 meV, so the two changes oppose each other without cancelling.

In the last case HH1 and LH1 are 71.6 meV apart, and (\ref{eq:est}) gives
\begin{equation}
\rho\approx\frac{15.0}{3\times71.6}=7.0\% ,
\end{equation}
the right sign and order, but below the computed 11.5\%. The estimate gives the lighter hole the envelope of the heavy one, although the lighter hole reaches further into the barrier and has more density at the interface. It also leaves out the split-off states. Both simplifications make it too low.

With the same altered bond and barriers, wells of 8, 10 and 12 monolayers give 15.2, 11.5 and 9.1\%. The product of $\rho$ and the number of monolayers is 121, 115 and 109\%, so the fall is faster than the deep-well law $1/L$, roughly as $L^{-1.3}$. The product is still falling at 24 monolayers, where it is about 87\%, so the simple law is not reached in this range.

Restoring the palindrome removes the effect. Wells with two In--As interfaces or with two C--P interfaces, and a common-cation InAs/InP well, all give $\rho=0$ to rounding error. In the opposite direction, a field of 0.05 MV/cm across the symmetric GaAs/AlAs-like well gives $|\rho|=2.6\%$ if it stops at the well edges and 2.7\% if it continues into the barriers, with a sign that follows the field.

\section{The model beside real wells}

The gaps and the valence offset are roughly those of lattice-matched InGaAs/InP. The masses are too large: in InGaAs the electron and light-hole masses are nearer 0.04 and 0.05, and the heavy-hole mass along $[001]$ is nearer 0.34. The 6\% changes stand for natural bond lengths that differ by about 3\% from the lattice-matched one, In--As being longer and (In,Ga)--P shorter, with hopping taken to vary as the inverse square of the length. Bond directions and full elastic relaxation are left out. The values of $\rho$ are therefore scenarios, not predictions for a given sample. In real GaAs/AlAs wells this thin, the lowest conduction state may derive from the X valley of AlAs, which this model does not describe; the comparison above concerns the zone-centre line.

Real interfaces are also not abrupt. Starting from the case with $\rho=11.5\%$, replacing half of the P plane next to the well by As lowers it to 8.2\%. Replacing all of it gives two In--As interfaces and $\rho=0$. The growth sequence at the interface can thus change or remove the anisotropy while the well and barrier materials stay the same. Thermal occupation of the subbands below HH1 does not alter the E1--HH1 line itself, but it adds the E1--LH1 line, 72 meV away and polarised the opposite way (about $-21\%$). For emission summed over lines at 300 K, counted at the zone centre alone, 11.5\% becomes 10.6\%. Electron--hole attraction is neglected; the two-dimensional hydrogen formula, with the electron mass in place of the smaller reduced mass and a permittivity of 13.5, puts the exciton binding below about 19 meV, against a heavy--light distance of 72 meV. Alloy disorder and interface steps break $S$ locally even where the average structure keeps it, so a measured zero requires that their contributions average out over the area probed. The remaining figures are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
InGaAs-like gap 0.750 eV, split-off energy 0.391 eV
InP-like gap 1.350 eV, valence offset 0.350 eV, conduction offset 0.250 eV
GaAs-like gap 1.420 eV, AlAs-like direct gap 3.000 eV, valence offset 0.500 eV
InGaAs-like masses (m0): heavy 0.443, light 0.0747, electron 0.0634
chain hoppings: strong 3.40 eV, weak -1.40 eV
well 10 monolayers = 2.93 nm (InP lattice), barrier 40 monolayers = 11.74 nm
GaAs/AlAs: |rho| = 8.5e-13 %, hidden odd admixture on anions 1.8844 %
GaAs/AlAs, left interface bond +1%: rho changes by +0.4480 %, X'-Y' splitting by +0.4364 meV
GaAs/AlAs, right interface bond +1%: rho changes by -0.4480 %, X'-Y' splitting by -0.4364 meV
share of that slope from light-hole subbands within 0.3 eV: 81.3 %
InGaAs/InP, bulk-like interface hopping: rho = +0.808 %, X'-Y' splitting +1.342 meV
InGaAs/InP, C-P +6%, In-As -6%: rho = +9.746 %, X'-Y' splitting +11.894 meV
InGaAs/InP, In-As -6% only: rho = +11.517 %, X'-Y' splitting +15.022 meV
last case: HH1 at -46.9 meV, HH1-LH1 distance 71.6 meV, E1-HH1 energy 0.9157 eV
two In-As interfaces: |rho| = 6.3e-13 %
two C-P interfaces: |rho| = 1.4e-12 %
common cation, InAs/InP: |rho| = 4.3e-13 %
In-As -6% only, well of 8 monolayers: rho = +15.158 %
In-As -6% only, well of 12 monolayers: rho = +9.098 %
shift of rho when barrier grows to 55 monolayers: -0.00332 %
half of one interface P plane replaced by As: rho = +8.217 % (all: zero)
300 K (kT = 25.85 meV), zone-centre Boltzmann sum: rho = +10.604 %
upper estimate of exciton binding (permittivity 13.5): 18.9 meV
GaAs/AlAs in a field of 0.05 MV/cm: rho = -2.5766 %, reversed +2.5766 %
coupling of 3/2 to -1/2 per unit X'-Y' splitting: 0.2887
envelope model: width 2.96 nm, HH1 53.7 meV, LH1 159.9 meV below the edge
W = +0.020, -0.020 eV nm: |rho| = 4.2e-12 %, light-hole weight in HH1 0.0142 %
W = +0.020, -0.010 eV nm: rho = +1.2985 % (diagonalised), +1.2905 % (formula)
  HH1-LH1 element 1.0547 meV; LH1 term alone gives 99.9 % of x
\end{verbatim}
